# Newns-Anderson chemisorption in the wide-band limit: level shape, filling and lifetime: test program

```python
"""
Newns-Anderson model in the wide-band limit, one spin, zero temperature.

Result under test, with energies measured from the Fermi level:
  density of states on the adsorbate orbital
      rho(e) = (Delta/pi) / ((e - level)^2 + Delta^2)
  occupancy per spin   n = 1/2 - arctan(level/Delta)/pi
  survival probability exp(-t/tau) with tau = hbar/(2 Delta)

Symbols: level = adsorbate orbital energy, Delta = pi * sum_k V_k^2 delta(e-e_k),
V_k = coupling to band state k, D = half-width of the flat band.
The independent road is diagonalization of a level coupled to a discrete band.
Energies are in eV and times in fs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh

HBAR = const.hbar / const.e * 1e15
HARTREE = const.physical_constants["Hartree energy in eV"][0]
ATOMIC_TIME = const.physical_constants["atomic unit of time"][0] * 1e15
DELTA = 0.5
tau = HBAR / (2 * DELTA)


def lorentzian(energy, level):
    return DELTA / np.pi / ((energy - level) ** 2 + DELTA ** 2)


def occupancy_formula(level):
    return 0.5 - np.arctan(level / DELTA) / np.pi


def diagonalize(level, band, cell_widths):
    """Eigenvalues and eigenvectors; row 0 is the adsorbate orbital."""
    size = len(band) + 1
    hamiltonian = np.zeros((size, size))
    hamiltonian[0, 0] = level
    hamiltonian[np.arange(1, size), np.arange(1, size)] = band
    coupling = np.sqrt(DELTA * cell_widths / np.pi)
    hamiltonian[0, 1:] = coupling
    hamiltonian[1:, 0] = coupling
    return eigh(hamiltonian)


print(f"Delta = {DELTA:.3f} eV = {DELTA / HARTREE:.5f} hartree")
print(f"hbar = {HBAR:.6f} eV fs")
print(f"lifetime hbar/(2 Delta) = {tau:.4f} fs = {tau / ATOMIC_TIME:.2f} atomic units")

# Level shift of a finite flat band: principal-value quadrature against the log.
half_width = 100.0
probe = 1.0
principal_value = quad(lambda x: 1.0, -half_width, half_width,
                       weight="cauchy", wvar=probe)[0]
shift_numeric = -DELTA / np.pi * principal_value
shift_formula = DELTA / np.pi * np.log((half_width + probe) / (half_width - probe))
assert abs(shift_numeric - shift_formula) < 1e-8
print(f"level shift Lambda at e = {probe:.1f} eV, D = {half_width:.0f} eV:"
      f" {shift_numeric:.5f} eV")

# Static properties: band states packed densely around the Fermi level.
static_half_width = 200.0
scale = 0.1
number = 1200
x_max = np.arcsinh(static_half_width / scale)
dx = 2 * x_max / number
x = -x_max + (np.arange(number) + 0.5) * dx
dense_band = scale * np.sinh(x)
dense_cells = scale * np.cosh(x) * dx
print(f"static band: {number} states, D = {static_half_width:.0f} eV")
print("level (eV) | n formula | n diagonalized | both spins, formula")
for level in (-1.0, -0.5, 0.0, 0.5, 1.0):
    energies, vectors = diagonalize(level, dense_band, dense_cells)
    weights = vectors[0] ** 2
    # A state exactly at the Fermi level is half filled.
    filling = np.where(np.abs(energies) < 1e-9, 0.5, energies < 0)
    n_numeric = np.sum(filling * weights)
    n_formula = occupancy_formula(level)
    # Tolerance covers the finite band and the finite spacing at the Fermi level.
    assert abs(n_numeric - n_formula) < 2e-3
    print(f"{level:5.1f} | {n_formula:.4f} | {n_numeric:.4f} | {2 * n_formula:.4f}")

    # Density of states = orbital weight of each eigenstate / local level spacing.
    density = weights[1:-1] / (0.5 * (energies[2:] - energies[:-2]))
    inner = energies[1:-1]
    window = np.abs(inner - level) < 4.0
    inner, density = inner[window], density[window]
    assert np.max(np.abs(density - lorentzian(inner, level))) < 5e-3
    if level == -0.5:
        top = np.argmax(density)
        half = density[top] / 2
        left = np.interp(half, density[:top + 1], inner[:top + 1])
        right = np.interp(half, density[top:][::-1], inner[top:][::-1])
        assert abs(right - left - 2 * DELTA) < 0.01
        peak_numeric, width_numeric = density[top], right - left
print(f"peak height 1/(pi Delta) = {1 / (np.pi * DELTA):.4f} per eV")
print(f"peak height, diagonalized, level -0.5 eV = {peak_numeric:.4f} per eV")
print(f"full width at half maximum, diagonalized = {width_numeric:.3f} eV")

# Fourier transform of the Lorentzian by oscillatory quadrature.
for time in (0.5 * tau, tau, 2 * tau):
    transform = 2 * quad(lambda e: lorentzian(e, 0.0), 0, np.inf,
                         weight="cos", wvar=time / HBAR)[0]
    assert abs(transform - np.exp(-DELTA * time / HBAR)) < 1e-6

# Time evolution: uniform band; times stay below the recurrence time.
level = -0.5
spacing = 0.2
recurrence = 2 * np.pi * HBAR / spacing
print(f"uniform band: spacing {spacing:.1f} eV,"
      f" V_k = {np.sqrt(DELTA * spacing / np.pi):.4f} eV")
print(f"recurrence time = {recurrence:.1f} fs")
times = np.linspace(0.5 * tau, 2.5 * tau, 201)
print("D (eV) | lifetime diagonalized (fs) | pole estimate (fs)")
for half_width in (25.0, 50.0, 100.0):
    count = int(round(2 * half_width / spacing))
    band = -half_width + (np.arange(count) + 0.5) * spacing
    energies, vectors = diagonalize(level, band, np.full(count, spacing))
    amplitudes = np.exp(-1j * np.outer(times, energies) / HBAR) @ vectors[0] ** 2
    slope = np.polyfit(times, np.log(np.abs(amplitudes) ** 2), 1)[0]
    tau_numeric = -1 / slope
    tau_pole = tau * (1 - 2 * DELTA / (np.pi * half_width))
    # Tolerance covers small oscillations caused by the band edges.
    assert abs(tau_numeric / tau_pole - 1) < 3e-3
    print(f"{half_width:5.0f} | {tau_numeric:.4f} | {tau_pole:.4f}")
assert abs(tau_numeric / tau - 1) < 0.01

# The widest band is kept for the amplitude and for the filled Fermi sea.
expected = np.exp((-1j * level - DELTA) * times / HBAR)
assert np.max(np.abs(amplitudes - expected)) < 0.01


def evolve(time):
    """Survival probability, and occupancy fed in from the filled band states."""
    row = (vectors[0] * np.exp(-1j * energies * time / HBAR)) @ vectors.T
    return abs(row[0]) ** 2, np.sum(np.abs(row[1:][band < 0]) ** 2)


n_final = occupancy_formula(level)
late_time = 10.0
assert late_time < recurrence
print(f"with Fermi sea, level = {level:.1f} eV, D = {half_width:.0f} eV:")
print("time (fs) | survival | n from filled start | n from empty start")
for time in (tau, late_time):
    survival, fed_in = evolve(time)
    print(f"{time:.4f} | {survival:.4f} | {survival + fed_in:.4f} | {fed_in:.4f}")
    if time == tau:
        assert abs(survival - np.exp(-1)) < 0.01
        single_exponential = n_final + (1 - n_final) * np.exp(-1)
        # The occupancy does not relax as one exponential of lifetime tau.
        assert abs(survival + fed_in - single_exponential) > 0.05
    else:
        assert abs(survival + fed_in - n_final) < 5e-3
        assert abs(fed_in - n_final) < 5e-3
print(f"exp(-1) = {np.exp(-1):.4f}")
print(f"single-exponential guess at tau, filled start = {single_exponential:.4f}")

print("every check passed")
```

Output:

```
Delta = 0.500 eV = 0.01837 hartree
hbar = 0.658212 eV fs
lifetime hbar/(2 Delta) = 0.6582 fs = 27.21 atomic units
level shift Lambda at e = 1.0 eV, D = 100 eV: 0.00318 eV
static band: 1200 states, D = 200 eV
level (eV) | n formula | n diagonalized | both spins, formula
 -1.0 | 0.8524 | 0.8530 | 1.7048
 -0.5 | 0.7500 | 0.7505 | 1.5000
  0.0 | 0.5000 | 0.5000 | 1.0000
  0.5 | 0.2500 | 0.2495 | 0.5000
  1.0 | 0.1476 | 0.1470 | 0.2952
peak height 1/(pi Delta) = 0.6366 per eV
peak height, diagonalized, level -0.5 eV = 0.6366 per eV
full width at half maximum, diagonalized = 1.002 eV
uniform band: spacing 0.2 eV, V_k = 0.1784 eV
recurrence time = 20.7 fs
D (eV) | lifetime diagonalized (fs) | pole estimate (fs)
   25 | 0.6497 | 0.6498
   50 | 0.6540 | 0.6540
  100 | 0.6561 | 0.6561
with Fermi sea, level = -0.5 eV, D = 100 eV:
time (fs) | survival | n from filled start | n from empty start
0.6582 | 0.3690 | 0.7339 | 0.3648
10.0000 | 0.0000 | 0.7518 | 0.7518
exp(-1) = 0.3679
single-exponential guess at tau, filled start = 0.8420
every check passed
```
